\section*{Fano's Stokes Matrix for Compton Scattering and the Mixing of Polarization}

A beam of fully polarized 500 keV photons strikes electrons at rest, its electric field perpendicular to the plane in which the scattered photons are detected. Low-energy scattering would leave the field perpendicular and the polarization complete. At this energy, photons scattered through $60^\circ$ have a degree of polarization of about 0.93. No photon has been averaged over different directions or energies, so the missing polarization must be explained by the elementary process itself.

Consider one free electron, initially at rest and with unpolarized spin, whose final spin is not observed. The calculation is at tree level: radiative corrections, extra photon emission and electron binding are left out. Let $\omega$ and $\omega'$ be the photon frequencies before and after scattering, $\mathbf n$ and $\mathbf n'$ the propagation directions, $\theta$ the angle between them, and
\[
c=\cos\theta,\qquad s=\sin\theta .
\]
The speed of light is written $c_0$. In the algebra $\hbar=c_0=m=1$, with $m$ the electron mass, so that $\omega$ there stands for $\hbar\omega/(mc_0^2)$.

Take $\hat{\mathbf y}$ along $\mathbf n\times\mathbf n'$. The polarization vectors are $\mathbf e_\perp=\hat{\mathbf y}$ and $\mathbf e_\parallel=\hat{\mathbf y}\times\mathbf n$ before scattering, and $\mathbf e'_\perp=\hat{\mathbf y}$ and $\mathbf e'_\parallel=\hat{\mathbf y}\times\mathbf n'$ after it. Each triple (parallel, perpendicular, direction) is right-handed. If $a_\parallel,a_\perp$ are the polarization amplitudes and $\rho_{ij}=\langle a_i a_j^*\rangle$, the Stokes parameters are
\[
I=\rho_{\perp\perp}+\rho_{\parallel\parallel},\quad
Q=\rho_{\perp\perp}-\rho_{\parallel\parallel},\quad
U=2\,\mathrm{Re}\,\rho_{\perp\parallel},\quad
V=2\,\mathrm{Im}\,\rho_{\perp\parallel}.
\]
Positive $V$ means positive helicity, and $I$ counts photons, not energy. These definitions give
\[
I^2-Q^2-U^2-V^2=4\left(\rho_{\perp\perp}\rho_{\parallel\parallel}-|\rho_{\perp\parallel}|^2\right)=4\det\rho .
\]
A pure state has one nonzero eigenvalue of $\rho$, so this quantity vanishes; a positive value means a mixture. The degree of polarization is $P=\sqrt{Q^2+U^2+V^2}/I$.

The electron momentum is $p=(1,\mathbf 0)$ before the collision and $p'=p+k-k'$ after it. Squaring the latter and using $p'^2=p^2=1$, $k^2=k'^2=0$ gives $p\cdot(k-k')=k\cdot k'$, or
\[
\Delta\equiv\omega-\omega'=\omega\omega'(1-c),\qquad
\frac{\omega'}{\omega}=\frac1{1+\omega(1-c)} .
\]
Recoil will enter the polarization through
\[
\delta\equiv\frac{\omega}{\omega'}+\frac{\omega'}{\omega}-2
=\frac{\Delta^2}{\omega\omega'}=\Delta(1-c)\ge0 .
\]
The final electron energy is $E'=1+\Delta$. With $D=E'+1=2+\Delta$, its momentum satisfies $\mathbf p'^2=E'^2-1=\Delta D$.

The normalization of the cross section follows from flux and phase space. Write the Feynman amplitude as $e^2M$, with $e^2=4\pi\alpha$ and spinors normalized to $\bar uu=2$. The flux factor is $4p\cdot k=4\omega$. After the momentum delta function removes the integral over $\mathbf p'$, the two-body phase space per solid angle is
\[
\frac{\omega'}{16\pi^2E'\,|d(\omega'+E')/d\omega'|}.
\]
At fixed angle $E'^2=1+\omega^2+\omega'^2-2\omega\omega'c$, so $dE'/d\omega'=(\omega'-\omega c)/E'$ and
\[
E'\frac{d(\omega'+E')}{d\omega'}=E'+\omega'-\omega c=1+\omega(1-c)=\frac{\omega}{\omega'} .
\]
Setting $J=M/2$ and collecting factors,
\[
\frac{d\sigma}{d\Omega}
=\frac{16\pi^2\alpha^2}{4\omega}\,\frac{\omega'^2}{16\pi^2\omega}\,\frac12\sum_{\rm spins}|2J|^2
=r_0^2\left(\frac{\omega'}{\omega}\right)^2\frac12\sum_{\rm spins}|J|^2 ,
\]
where restoring the unit of length $\hbar/(mc_0)$ turns $\alpha$ into the classical electron radius $r_0=\alpha\hbar/(mc_0)$.

The polarization basis is real, so complex conjugates on its vectors can be omitted; complex polarizations enter through the amplitudes $a_i$. Apart from an irrelevant overall phase, the two tree diagrams give
\[
M=\bar u'\left[
\frac{\slashed\epsilon'(\slashed p+\slashed k+1)\slashed\epsilon}{2p\cdot k}
-\frac{\slashed\epsilon(\slashed p-\slashed k'+1)\slashed\epsilon'}{2p\cdot k'}
\right]u .
\]
Gauge invariance allows purely spatial polarization vectors, for which $p\cdot\epsilon=p\cdot\epsilon'=0$. Then
\[
(\slashed p+1)\slashed\epsilon u=(2p\cdot\epsilon-\slashed\epsilon\slashed p+\slashed\epsilon)u
=\slashed\epsilon(1-\slashed p)u=0 ,
\]
and likewise for $\epsilon'$. What remains in the numerators is $\slashed k=\omega\slashed n$ and $-\slashed k'=-\omega'\slashed n'$, with $n=(1,\mathbf n)$ and $n'=(1,\mathbf n')$. The frequencies cancel against the denominators:
\[
J=\tfrac14\bar u'\left(\slashed\epsilon'\slashed n\slashed\epsilon+\slashed\epsilon\slashed n'\slashed\epsilon'\right)u .
\]

To expose the electron spin, use
\[
\gamma^0=\begin{pmatrix}1&0\\0&-1\end{pmatrix},\quad
\boldsymbol\gamma=\begin{pmatrix}0&\boldsymbol\sigma\\-\boldsymbol\sigma&0\end{pmatrix},\quad
u=\sqrt2\begin{pmatrix}\chi\\0\end{pmatrix},\quad
u'=\sqrt D\begin{pmatrix}\chi'\\ \boldsymbol\sigma\cdot\mathbf p'\chi'/D\end{pmatrix}.
\]
Write $\sigma_{\mathbf a}=\boldsymbol\sigma\cdot\mathbf a$. Since $\slashed\epsilon=-\boldsymbol\gamma\cdot\boldsymbol\epsilon$, multiplying the blocks gives
\[
\slashed\epsilon'\slashed n\slashed\epsilon\begin{pmatrix}\chi\\0\end{pmatrix}
=\begin{pmatrix}\sigma_{\epsilon'}\sigma_\epsilon\chi\\-\sigma_{\epsilon'}\sigma_{\mathbf n}\sigma_\epsilon\chi\end{pmatrix}.
\]
The other term follows by exchanging $\epsilon\leftrightarrow\epsilon'$ and replacing $\mathbf n$ by $\mathbf n'$. The upper components add to $2\boldsymbol\epsilon\cdot\boldsymbol\epsilon'\chi$. The lower component of $\bar u'=u'^\dagger\gamma^0$ carries a minus sign, which cancels the one above. Hence, as a matrix between $\chi'^\dagger$ and $\chi$,
\[
J=\sqrt{\frac D8}\left[2\boldsymbol\epsilon\cdot\boldsymbol\epsilon'+\frac{\sigma_{\mathbf p'}}D\,Y\right],
\qquad
Y=\sigma_{\epsilon'}\sigma_{\mathbf n}\sigma_\epsilon+\sigma_\epsilon\sigma_{\mathbf n'}\sigma_{\epsilon'} .
\]
Apply $\sigma_{\mathbf a}\sigma_{\mathbf b}=\mathbf a\cdot\mathbf b+i\boldsymbol\sigma\cdot(\mathbf a\times\mathbf b)$ twice. Because $\mathbf n\cdot\boldsymbol\epsilon=0$,
\[
\sigma_{\epsilon'}\sigma_{\mathbf n}\sigma_\epsilon
=i\boldsymbol\epsilon'\cdot(\mathbf n\times\boldsymbol\epsilon)
-\boldsymbol\sigma\cdot\left[\mathbf n(\boldsymbol\epsilon\cdot\boldsymbol\epsilon')-\boldsymbol\epsilon(\boldsymbol\epsilon'\cdot\mathbf n)\right].
\]
Adding the exchanged term and permuting the triple products cyclically,
\[
Y=i(\mathbf n-\mathbf n')\cdot(\boldsymbol\epsilon\times\boldsymbol\epsilon')
-\boldsymbol\sigma\cdot\left[(\mathbf n+\mathbf n')(\boldsymbol\epsilon\cdot\boldsymbol\epsilon')
-\boldsymbol\epsilon(\boldsymbol\epsilon'\cdot\mathbf n)-\boldsymbol\epsilon'(\boldsymbol\epsilon\cdot\mathbf n')\right].
\]

Now choose $\mathbf n=(0,0,1)$ and $\mathbf n'=(s,0,c)$, so $\mathbf e_\parallel=(1,0,0)$ and $\mathbf e'_\parallel=(c,0,-s)$. For perpendicular to perpendicular, $Y=-\boldsymbol\sigma\cdot(\mathbf n+\mathbf n')$. For parallel to parallel the scalar part vanishes, and the square bracket is
\[
c(s,0,1+c)+s(1,0,0)-s(c,0,-s)=(s,0,1+c)=\mathbf n+\mathbf n' ,
\]
so $Y$ is the same. From $\mathbf p'=\omega\mathbf n-\omega'\mathbf n'$,
\[
\mathbf p'\cdot(\mathbf n+\mathbf n')=\Delta(1+c),\qquad
\mathbf p'\times(\mathbf n+\mathbf n')=(\omega+\omega')s\,\hat{\mathbf y} .
\]
Both polarization-preserving matrices therefore have the form
\[
J_g=\sqrt{\frac D8}\left[2g-\frac{\Delta(1+c)+i(\omega+\omega')s\sigma_y}{D}\right],
\qquad g_\perp=1,\quad g_\parallel=c .
\]
For the polarization-changing transitions, $\boldsymbol\epsilon\cdot\boldsymbol\epsilon'=0$ and direct substitution gives $Y=i(1-c)\mp s\sigma_y$, with the upper sign for perpendicular to parallel. Since $\mathbf p'$ lies in the scattering plane, $\sigma_{\mathbf p'}\sigma_y=i\boldsymbol\sigma\cdot(\mathbf p'\times\hat{\mathbf y})$, and
\[
J_\mp=\sqrt{\frac D8}\,\frac{i\boldsymbol\sigma\cdot\mathbf v_\mp}{D},\qquad
\mathbf v_\mp=(1-c)\mathbf p'\mp s\,\mathbf p'\times\hat{\mathbf y} .
\]
Here $J_-$ takes perpendicular to parallel and $J_+$ takes parallel to perpendicular.

These matrices contain the physical mechanism. $J_g$ involves the unit matrix and $\sigma_y$, so it preserves the electron spin component normal to the scattering plane. The vectors $\mathbf v_\mp$ lie in the plane, so $J_\mp$ reverses that component. If the electron spin is initially along this normal, a change between the two linear polarizations is thus recorded in the final spin.

For an unpolarized initial electron and an unobserved final spin, products of amplitudes become $\langle A,B\rangle=\frac12\mathrm{Tr}(AB^\dagger)$. Products of a preserving and a changing matrix have zero trace. For two preserving matrices,
\[
\langle J_g,J_{g'}\rangle=\frac D8\left[4gg'-\frac{2(g+g')\Delta(1+c)}D
+\frac{\Delta^2(1+c)^2+(\omega+\omega')^2s^2}{D^2}\right].
\]
Use $(\omega+\omega')^2=\Delta^2+4\omega\omega'$, $s^2=(1-c)(1+c)$ and $\omega\omega'(1-c)=\Delta$. The last numerator becomes
\[
(1+c)\left[\Delta^2(1+c)+\Delta^2(1-c)+4\Delta\right]=2\Delta(1+c)D .
\]
With $D=2+\Delta$ this leaves
\[
\langle J_g,J_{g'}\rangle=gg'+\frac\Delta4\left[2gg'+(1+c)(1-g-g')\right].
\]
The bracket equals $1-c$ for $g=g'=1$ and also for $g=g'=c$; it equals $c(1-c)$ for the mixed product. As $\Delta(1-c)=\delta$,
\[
\langle J_{g_\perp},J_{g_\perp}\rangle=1+\frac\delta4,\quad
\langle J_{g_\parallel},J_{g_\parallel}\rangle=c^2+\frac\delta4,\quad
\langle J_{g_\perp},J_{g_\parallel}\rangle=c\left(1+\frac\delta4\right).
\]
For the changing matrices, $\mathbf p'$ and $\mathbf p'\times\hat{\mathbf y}$ are orthogonal and equally long, so
\begin{align*}
\mathbf v_\pm^2&=\mathbf p'^2[(1-c)^2+s^2]=2(1-c)\Delta D=2\delta D,\\
\mathbf v_+\cdot\mathbf v_-&=\mathbf p'^2[(1-c)^2-s^2]=-2c(1-c)\Delta D=-2c\delta D .
\end{align*}
Multiplication by $(D/8)/D^2$ gives weights $\delta/4$ for each transition and $-c\delta/4$ for their interference.

The scattered density matrix, with the common factor $r_0^2(\omega'/\omega)^2$ removed, is
\begin{align*}
\rho'_{\perp\perp}&=(1+\delta/4)\rho_{\perp\perp}+(\delta/4)\rho_{\parallel\parallel},\\
\rho'_{\parallel\parallel}&=(\delta/4)\rho_{\perp\perp}+(c^2+\delta/4)\rho_{\parallel\parallel},\\
\rho'_{\perp\parallel}&=c(1+\delta/4)\rho_{\perp\parallel}-(c\delta/4)\rho_{\parallel\perp}.
\end{align*}
Insert $\rho_{\perp\perp}=(I+Q)/2$, $\rho_{\parallel\parallel}=(I-Q)/2$ and $\rho_{\perp\parallel}=(U+iV)/2$. The sum and difference of the first two lines give $I'$ and $Q'$. In the third line $\rho_{\parallel\perp}=\rho_{\perp\parallel}^*$, so the recoil terms cancel in $U'$ and add in $V'$. Fano's matrix follows:
\[
\frac{d}{d\Omega}\begin{pmatrix}I'\\Q'\\U'\\V'\end{pmatrix}
=\frac{r_0^2}{2}\left(\frac{\omega'}{\omega}\right)^2
\begin{pmatrix}
1+c^2+\delta&s^2&0&0\\
s^2&1+c^2&0&0\\
0&0&2c&0\\
0&0&0&(2+\delta)c
\end{pmatrix}
\begin{pmatrix}I\\Q\\U\\V\end{pmatrix},
\]
where, in SI units, $\omega'=\omega/[1+(\hbar\omega/mc_0^2)(1-c)]$. For unpolarized photons the first entry is $\omega/\omega'+\omega'/\omega-s^2$, the Klein--Nishina angular factor. The incident Stokes vector must refer to the scattering plane, so for a linear polarization fixed in the laboratory $Q$ and $U$ vary with azimuth.

Apply the matrix, without its prefactor, to a pure state $(1,q,u,v)$, where $q^2+u^2+v^2=1$. Let $I_0=1+c^2+s^2q$, so $I'=I_0+\delta$. Since $I_0-Q'=2c^2(1-q)$ and $I_0+Q'=2(1+q)$, one has $I_0^2-Q'^2=4c^2(u^2+v^2)$. Therefore
\begin{align*}
I'^2-Q'^2-U'^2-V'^2
&=4c^2(u^2+v^2)+2\delta I_0+\delta^2-4c^2u^2-(2+\delta)^2c^2v^2\\
&=2\delta\left[s^2(1+q)+2c^2(1-v^2)\right]
+\delta^2\left[s^2+c^2(1-v^2)\right].
\end{align*}
The second line uses $1+c^2=s^2+2c^2$ and $1-c^2v^2=s^2+c^2(1-v^2)$. No term is negative, and $\delta^2s^2$ is positive whenever $\omega>0$ and $0<\theta<\pi$. Every pure incident polarization then emerges partially or completely mixed.

The endpoints need separate statements. In the forward direction $\delta=0$ and purity survives. At $\theta=\pi$ the right side is $(4\delta+\delta^2)(1-v^2)$: circular polarization stays pure, with reversed helicity, while every other pure state is mixed. Angular momentum along the beam explains the exception. A backscattered photon of unchanged helicity would require a change of two units, which a spin-$\frac12$ electron cannot supply.

Recoil by itself is not sufficient for mixing. For a spinless charge of the same mass, the pole diagrams are proportional to $(2p+k)\cdot\epsilon$ and $(2p-k')\cdot\epsilon'$, both zero in the gauge used here. The contact diagram leaves $J=\boldsymbol\epsilon\cdot\boldsymbol\epsilon'$, with the same kinematics. The photon amplitudes are simply mapped as $a'_\perp=a_\perp$, $a'_\parallel=ca_\parallel$, so a pure input gives a pure output whenever it scatters at all. For the electron, the coupling of its spin to the radiation field supplies spin-dependent amplitudes. These amplitudes and the recoil both become small when $\hbar\omega\ll mc_0^2$, and for the electron the amount of mixing depends on $\delta$, the scattering angle and the incident polarization. Averaging over the initial spin and summing over the final one adds the density matrices of different photon states, and such a sum is in general mixed. If one definite initial spin state and one definite final spin state were selected, the photon amplitudes would again form a single pure state.

Perpendicular input shows this in its simplest form. The output weights are $1+\delta/4$ with the normal spin unchanged and $\delta/4$ with it reversed. The reversal probability and degree of polarization are
\[
p_{\rm rev}=\frac{\delta/4}{1+\delta/2},\qquad
P_\perp=1-2p_{\rm rev}=\frac1{1+\delta/2}.
\]
Parallel input gives $P_\parallel=2c^2/(2c^2+\delta)$. The same reversed weight now competes with a smaller preserved signal, and at $90^\circ$ the two output weights are equal. The scattered photon is then completely unpolarized for any nonzero $\delta$, whereas a spinless charge would scatter nothing there.

For the example let $\hbar\omega=500$ keV and $\theta=60^\circ$. With $mc_0^2=510.999$ keV,
\[
\frac{\hbar\omega}{mc_0^2}=0.97848,\qquad
\frac{\omega'}{\omega}=\frac1{1+0.97848\times0.5}=0.67148 ,
\]
so the scattered photon has 335.74 keV and $\delta=0.16072$. The upper left entry is $1.25+0.16072=1.41072$ and the circular entry is $2.16072\times0.5=1.08036$. The prefactor is $1.7902\times10^{-30}\ \mathrm{m^2/sr}$.

Perpendicular input has cross section $1.7902\times10^{-30}\times2.16072=3.868\times10^{-30}\ \mathrm{m^2/sr}$ and leaves with
\[
P_\perp=\frac1{1+0.08036}=0.9256 .
\]
The spin-reversal probability is 0.0372. Fixing the initial spin normal to the plane gives the same $P_\perp$, because the two output polarizations then go with orthogonal final spins. This depends on the direction chosen. Write $J_{g_\perp}\propto A-iB\sigma_y$ with real $A,B$, so its inverse is proportional to $A+iB\sigma_y$. Since $\sigma_y\,\boldsymbol\sigma\cdot\mathbf v_-=i\boldsymbol\sigma\cdot(\hat{\mathbf y}\times\mathbf v_-)$, one finds $J_{g_\perp}^{-1}J_-=i\boldsymbol\sigma\cdot\mathbf w$, with $\mathbf w\propto A\mathbf v_--B\,\hat{\mathbf y}\times\mathbf v_-$ real and in the plane. For an initial spin along $\pm\mathbf w$, $J_-\chi=\pm i|\mathbf w|J_{g_\perp}\chi$: both output polarizations go with the same final spin, and the photon is pure and elliptical, with $V'$ of either sign. Averaging these two cases again gives $P_\perp$. How the loss is divided between the initial average and the final sum therefore depends on the spin basis. Parallel input leaves with $P_\parallel=0.5/0.66072=0.757$.

Light polarized linearly at $45^\circ$ leaves with $Q'/I'=0.75/1.41072=0.5316$ and $U'/I'=1/1.41072=0.7089$, hence $P=0.886$. Circular input acquires the same $Q'/I'$ and retains $V'/I'=0.7658$, giving $P=0.932$. Changing from circular to elliptical polarization is not itself mixing; mixing is the fall of $P$ below one. Conversely, unpolarized input gains a degree of 0.532. For all four pure inputs the spinless target gives $P=1$.

The approach to low energy is quadratic. Combining the two expressions for $\Delta$ and $\delta$ gives $\delta=\omega\omega'(1-c)^2$, so for perpendicular input
\[
1-P_\perp=\frac{\delta}{2+\delta}\simeq
\frac12\left(\frac{\hbar\omega}{mc_0^2}\right)^2(1-c)^2 .
\]
At $60^\circ$ and 5 keV the loss is $1.191\times10^{-5}$, against the estimate $1.197\times10^{-5}$. At 500 keV it is 0.0744 against 0.1197, and the leading term is no longer adequate. The 5 keV value belongs to the free-electron model; in matter, binding and initial electron motion can matter when they are not small compared with the energy and momentum transferred. Here the transfers are only 24 eV and $1.34\,\hbar/a_0$, with $a_0$ the Bohr radius. Both are of atomic size, so the free-electron value should not be taken as a prediction for a material.

Backscattering at 500 keV shows the endpoint result: circular light keeps $P=1$, while linear light falls to $P=0.607$. The remaining values are in the numerical output.

\section*{Computed results}
\begin{verbatim}
electron rest energy = 510.999 keV
classical electron radius = 2.81794e-15 m
incident photon energy = 500.0 keV, angle = 60.0 deg
incident energy / rest energy = 0.97848
scattered photon energy = 335.74 keV
ratio w'/w = 0.67148, recoil term d = 0.16072
prefactor (r0^2/2)(w'/w)^2 = 1.7902e-30 m^2/sr
matrix F (dimensionless), rows I Q U V:
   1.41072   0.75000   0.00000   0.00000
   0.75000   1.25000   0.00000   0.00000
   0.00000   0.00000   1.00000   0.00000
   0.00000   0.00000   0.00000   1.08036
input: cross section [m^2/sr]; output Q/I, U/I, V/I; degree P
  perpendicular: 3.8682e-30; 0.92562, 0.00000, 0.00000; P = 0.92562
  parallel: 1.1828e-30; -0.75675, 0.00000, 0.00000; P = 0.75675
  diagonal: 2.5255e-30; 0.53164, 0.70886, 0.00000; P = 0.88607
  circular: 2.5255e-30; 0.53164, 0.00000, 0.76582; P = 0.93227
  unpolarized: 2.5255e-30; 0.53164, 0.00000, 0.00000; P = 0.53164
degree P for a spinless target of the same mass:
  perpendicular: 1.00000
  parallel: 1.00000
  diagonal: 1.00000
  circular: 1.00000
perpendicular input, spin-reversal probability = 0.03719
perpendicular input, P with initial spin fixed = 0.92562
loss 1-P at 60 deg, perpendicular input; leading-order estimate:
  5 keV: 1.1909e-05; 1.1968e-05
  50 keV: 1.1396e-03; 1.1968e-03
  500 keV: 7.4384e-02; 1.1968e-01
500 keV, 90 deg, parallel input: P = 0.00000
500 keV, 180 deg, circular input: P = 1.00000
500 keV, 180 deg, linear input: P = 0.60695
\end{verbatim}
